# The Phillips-Kleinman pseudopotential from orthogonalization to core states

**Q.** A valence electron feels the full nuclear attraction, yet band models describe it with a weak, smooth potential. I suspect that the strong part has simply been thrown away. What do you start from?

**A.** From one Hermitian one-electron Hamiltonian, in Hartree atomic units,

$$H=T+V,\qquad T=-\tfrac12\nabla^2 ,$$

with a local potential $V$. Its core eigenstates are orthonormal, $H|c\rangle=E_c|c\rangle$. A normalized valence eigenstate obeys $H|\psi\rangle=E|\psi\rangle$, with $E$ above every $E_c$. This is a mean-field picture, and core and valence states must belong to the same $H$. If they came from different Hamiltonians, the steps below would fail.

Nothing is thrown away. Eigenstates of $H$ with different energies are orthogonal, so $\langle c|\psi\rangle=0$. That constraint makes $\psi$ hard to represent: an $s$ valence function orthogonal to the nodeless 1s function must change sign.

For numbers I use a model atom with round parameters,

$$V(r)=-\frac{1+10\,e^{-2r}}{r}.$$

Near the nucleus it acts as a charge 11, far away as a charge 1. I take 1s, 2s and 2p as core. The levels are $E_{1s}=-42.956$, $E_{2s}=-3.150$, $E_{2p}=-2.298$, $E_{3s}=-0.2233$ and $E_{4s}=-0.0789$ hartree. The 3s function has nodes near 0.19 and 0.89 bohr.

**Q.** Those nodes are real. How can you work with a function that lacks them?

**A.** By letting the orthogonality be imposed by an operator instead of carried by the function. Define the core projector

$$P=\sum_c|c\rangle\langle c|,\qquad P^2=P,$$

and write the true state as a possibly smoother function minus its core part:

$$|\psi\rangle=(1-P)|\phi\rangle=|\phi\rangle-\sum_c|c\rangle\langle c|\phi\rangle .$$

Orthogonality now holds for any $\phi$, since $\langle c|(1-P)=0$. Insert this in $H|\psi\rangle=E|\psi\rangle$ and use $H|c\rangle=E_c|c\rangle$:

$$H|\phi\rangle-\sum_cE_c|c\rangle\langle c|\phi\rangle
=E|\phi\rangle-E\sum_c|c\rangle\langle c|\phi\rangle .$$

Moving the sum on the right to the left changes its sign, so the two sums combine with coefficient $E-E_c$:

$$\boxed{\,[T+V+V_R(E)]|\phi\rangle=E|\phi\rangle,\quad
V_R(E)=\sum_c(E-E_c)|c\rangle\langle c|\,}$$

This is the Phillips-Kleinman equation, and $V+V_R$ is the pseudopotential. The energy $E$ is the true valence energy.

**Q.** You showed that a true state gives a solution. Could the new equation also have spurious solutions?

**A.** Yes, of one identifiable kind. Since $HP=\sum_cE_c|c\rangle\langle c|$, we have $V_R(E)=(E-H)P$, and therefore

$$H+V_R(E)-E=(H-E)-(H-E)P=(H-E)(1-P).$$

A solution at energy $E$ thus satisfies $(H-E)(1-P)|\phi\rangle=0$. Either $(1-P)|\phi\rangle$ is an eigenstate of $H$ with energy $E$, orthogonal to the core, or it is zero. In the second case $\phi$ is a pure core function, which must be excluded.

**Q.** Why call the added term repulsive? I see projectors, not a potential barrier.

**A.** The word refers to expectation values. For any $f$,

$$\langle f|V_R(E)|f\rangle=\sum_c(E-E_c)\,|\langle c|f\rangle|^2\ge0,$$

because each $E-E_c$ is positive. The term raises the energy of a function in proportion to its core content. In the model the coefficient for 1s is $-0.2233+42.9562=42.733$ hartree, and for 2s it is $-0.2233+3.1500=2.927$ hartree.

The condition matters. If $E$ is placed between the 1s and 2s levels, the 2s coefficient is negative and the operator attracts 2s-like functions. The numerical check includes this case.

**Q.** If I take $\phi=\psi$, the expectation value is zero. Where has your repulsion gone?

**A.** There is then nothing for it to act on. The true $\psi$ has no core content, so $V_R|\psi\rangle=0$. It already pays for orthogonality through the kinetic energy of its oscillations. A smoother $\phi$ has less kinetic energy, and the difference is made up partly by $V_R$ and partly by the change in the mean of $V$. The total is $E$ in both descriptions.

**Q.** Then plot $V_R(\mathbf r)$ for me and be done.

**A.** There is no such function. Written in position space, the operator is an integral:

$$(V_Rf)(\mathbf r)=\int W(\mathbf r,\mathbf r')f(\mathbf r')\,d^3r',\qquad
W(\mathbf r,\mathbf r')=\sum_c(E-E_c)\,c(\mathbf r)c^*(\mathbf r').$$

A local potential multiplies $f(\mathbf r)$ by a number, so it gives zero wherever $f$ is zero. $V_R$ does not. Take radial functions $u(r)=rR(r)$, normalized by $\int u^2dr=1$, and let $u$ be proportional to $(r-0.5)^2e^{-2r}$ outside 0.5 bohr and zero inside. At $r=0.1$ bohr, where this function vanishes, $V_R$ produces $-0.445$ hartree bohr$^{-1/2}$.

**Q.** A negative output from a nonnegative function. And you still say repulsive?

**A.** Yes, because a positive quadratic form does not require a positive kernel at every pair of points. The radial $s$ kernel is

$$W(r,r')=\sum_{c=1s,2s}(E-E_c)\,u_c(r)u_c(r').$$

At equal points it is a sum of squares with positive coefficients: $W(0.1,0.1)=247$ hartree/bohr. At different points it can be negative: $W(0.1,1.0)=-0.97$ hartree/bohr. The nodeless 1s function contributes a positive product there, so the negative sign must come from 2s, which has opposite signs at the two radii.

**Q.** Does the nonlocality have any structure, or is it just a nuisance?

**A.** In a spherical atom it separates by angular momentum. A core function with angular part $Y_{\ell m}$ overlaps only with the same angular component of $f$. An $s$ electron is therefore repelled by $s$ cores, and a $p$ electron by $p$ cores.

As an illustration, give both channels the same normalized radial function, proportional to $r^3e^{-2r}$, and the same parameter $E=E_{3s}$. The expectation value of $V_R$ is 0.826 hartree in the $s$ channel and 0.499 hartree in the $p$ channel. With no $d$ core state, the $d$ channel has no such term.

**Q.** The energy you are solving for appears inside the operator. Can I fix it at some $E_0$ and forget about it?

**A.** That depends on which functions you want. Differentiation gives $dV_R/dE=P$, so the dependence is real. With the parameter frozen,

$$H+V_R(E_0)=H+(E_0-H)P=H(1-P)+E_0P .$$

Acting on a core state this gives $E_0$. Acting on a true valence state it gives the unchanged valence energy. For $E_0=-1$ hartree, diagonalization in the $s$ channel gives $-1$, $-1$, $-0.2233$ and $-0.0789$ hartree as the lowest four levels: two displaced core levels, then 3s and 4s where they were.

**Q.** So the energy dependence is harmless after all.

**A.** For these eigenvalues, yes; for smooth functions, no. Let $\psi'$ be a valence state of energy $E'$ and $\phi'=\psi'+\sum_ca_c|c\rangle$. The part $\psi'$ is an eigenstate with energy $E'$, while the core part has eigenvalue $E_0$. Hence

$$[H+V_R(E_0)-E']|\phi'\rangle=(E_0-E')P|\phi'\rangle .$$

The right side vanishes if $E_0=E'$ or if $\phi'$ has no core part. A core-admixed function therefore needs its own energy in the operator.

For a smooth 4s pseudo-function with unit valence coefficient, using $V_R(E_{3s})$ leaves a residual of norm 0.0175 hartree. With $V_R(E_{4s})$ the residual is at rounding level. By the formula above, this residual is the difference of the two valence energies, 0.144 hartree, times the norm of the core part of $\phi'$, about 0.12. The much larger distance to the core levels does not enter.

**Q.** You keep saying "a" smooth function. Does the equation not determine $\phi$?

**A.** It does not. At the correct energy, each core state is itself a solution:

$$[H+V_R(E)]|c\rangle=[E_c+(E-E_c)]|c\rangle=E|c\rangle .$$

The core levels have been lifted to coincide with the valence level. The equation is linear, so if $\phi$ is a solution, then

$$|\phi\rangle+\sum_ca_c|c\rangle$$

is also a solution, for any coefficients $a_c$. All these functions give the same true state, because $1-P$ removes the added part. With two $s$ cores, the 3s level of the pseudo-Hamiltonian is threefold degenerate within the $s$ channel, which the program verifies by diagonalization. The three 2p core states are lifted to the same energy in the $p$ channel.

**Q.** Adding solutions of a degenerate problem is easy on paper. Does the real-space equation hold for such mixtures?

**A.** It was tested at six radii for three functions: the true 3s, a smooth mixture and an arbitrary one ($\psi_{3s}-0.3\,\psi_{1s}+0.5\,\psi_{2s}$, with 1s and 2s positive near the nucleus and 3s positive at 6 bohr). Second derivatives and overlap integrals were evaluated directly. All three satisfy the equation within the numerical tolerance, and the two mixtures fail it when $V_R$ is omitted. A symbolic test with hydrogen 1s as core and 2s as valence also gives zero residual for any amount of 1s.

**Q.** With that much freedom, what makes one choice better than another?

**A.** You need an extra criterion. One is smoothness, measured by the mean kinetic energy

$$\bar T=\frac{\langle\phi|T|\phi\rangle}{\langle\phi|\phi\rangle},\qquad
|\phi\rangle=|\psi\rangle+\sum_ca_c|c\rangle .$$

At a minimum, the derivative of $\bar T$ with respect to each $a_c^*$ vanishes. The quotient rule gives

$$\langle c|T|\phi\rangle-\bar T\langle c|\phi\rangle=0 .$$

For the model, with 1s and 2s taken positive near the nucleus and 3s positive at 6 bohr, the result is

$$\phi=\psi_{3s}+0.0320\,\psi_{1s}-0.2813\,\psi_{2s}.$$

Its mean kinetic energy is 0.0887 hartree, against 0.509 for the true 3s and 1.438 for the arbitrary mixture. A scan from 0.001 to 10 bohr finds no node in it. The arbitrary mixture shows that adding core functions does not by itself make $\phi$ smooth.

**Q.** Check the energy for me. You lowered the kinetic energy by 0.42 hartree and claim that the eigenvalue did not move.

**A.** The squared norm of $\phi$ is

$$\langle\phi|\phi\rangle=1+0.0320^2+0.2813^2=1.080 .$$

The repulsion follows from the two core coefficients:

$$\langle V_R\rangle=\frac{42.733(0.0320)^2+2.927(0.2813)^2}{1.080}
=0.255\ \text{hartree}.$$

With the computed $\langle V\rangle=-0.567$ hartree,

$$\bar T+\langle V\rangle+\langle V_R\rangle
=0.0887-0.5670+0.2550=-0.2233\ \text{hartree},$$

which is $E_{3s}$, or $-6.077$ eV.

**Q.** The norm is not one. If I normalize $\phi$, is the outer part still right?

**A.** Its shape is, but its amplitude is not. Outside the core the functions $c$ are negligible, so the unnormalized $\phi$ equals $\psi$ there. Normalization multiplies it by $1/\sqrt{1.080}=0.962$. The computed ratio at 6 bohr is also 0.962. The outer density is thus about 7% below that of the true state. To recover the correct charge density, form $(1-P)\phi$ and normalize it. The projection restores the nodes but leaves the outer region unchanged, and the renormalization then restores the outer amplitude.

**Q.** You have shown that a positive average is added. I was promised that the strong attraction cancels.

**A.** The smoothness condition makes the cancellation visible. From the pseudopotential equation, $T|\phi\rangle=(E-V-V_R)|\phi\rangle$. Put this in the minimum condition:

$$\langle c|V_R|\phi\rangle=(E-\bar T)\langle c|\phi\rangle-\langle c|V|\phi\rangle .$$

Multiply by $|c\rangle$ and sum. Since $V_R$ produces core functions only, $PV_R=V_R$, and

$$V_R|\phi\rangle=(E-\bar T)P|\phi\rangle-PV|\phi\rangle .$$

Adding $V|\phi\rangle$ gives

$$(V+V_R)|\phi\rangle=(1-P)V|\phi\rangle+(E-\bar T)P|\phi\rangle .$$

The part of $V\phi$ that core functions can represent is removed. What replaces it has the modest coefficient $E-\bar T=-0.312$ hartree. The cancellation is incomplete because a few core functions cannot represent every function in the core region, and they die out beyond it. In the model the squared norm drops from 3.23 hartree$^2$ for $V\phi$ to 0.51 hartree$^2$ for $(V+V_R)\phi$. About 70% of what remains lies within 0.1 bohr of the nucleus, and about 15% lies beyond 2 bohr.

**Q.** Show me that in space, even if the operator is nonlocal.

**A.** For one chosen $\phi$ we can define a local potential with the same effect on that function:

$$V_\phi(r)=V(r)+\frac{(V_R\phi)(r)}{\phi(r)}=E-\frac{(T\phi)(r)}{\phi(r)} .$$

For the smooth and the arbitrary mixture, in hartree:

| $r$ (bohr) | $V$ | smooth | arbitrary |
|---|---:|---:|---:|
| 0.1 | −91.87 | 19.96 | −6.33 |
| 0.5 | −9.36 | −0.74 | −4.77 |
| 1.0 | −2.35 | −0.17 | 1.37 |
| 4.0 | −0.251 | −0.249 | −0.253 |

At 0.5 and 1.0 bohr the smooth choice removes over 90% of the attraction. At 0.1 bohr it overshoots and becomes repulsive. At 4 bohr the core functions have nearly vanished and $V$ remains. The last two columns differ, so the local form belongs to a choice of $\phi$ and not to the atom alone. It can also diverge where $\phi$ has a node.

**Q.** And at the nucleus itself, is the Coulomb singularity gone?

**A.** Not by this construction, if $\phi$ is nonzero there. The core functions are finite at the nucleus, so $V_R\phi/\phi$ is finite, while $V$ tends to $-11/r$. A finite term cannot cancel that divergence. The useful cancellation concerns the action on a smooth function over the core region, not the value at every point.

**Q.** Since $\phi$ is arbitrary, is at least the operator fixed?

**A.** Not even that. Replace $V_R$ by

$$\tilde V=\sum_c|c\rangle\langle F_c|$$

with any functions $F_c$ for which the overlaps exist. Suppose that $(H+\tilde V)|\phi\rangle=\lambda|\phi\rangle$. Apply $1-P$. It removes the output of $\tilde V$ and commutes with $H$, so

$$H(1-P)|\phi\rangle=\lambda(1-P)|\phi\rangle .$$

If $(1-P)\phi$ is nonzero, $\lambda$ is a true valence energy.

Conversely, try $\phi=\psi+\sum_ca_c|c\rangle$ at energy $E$. The coefficient of each core state must vanish:

$$(E_c-E)a_c+\sum_{c'}\langle F_c|c'\rangle a_{c'}=-\langle F_c|\psi\rangle .$$

This has a unique solution unless $E$ is also an eigenvalue of the core block $E_c\delta_{cc'}+\langle F_c|c'\rangle$. The Phillips-Kleinman choice $F_c=(E-E_c)c$ falls in this exceptional case: both sides vanish identically, and every set $a_c$ is allowed.

The choice $F_c=-Vc$ gives $\tilde V=-PV$ and the operator $T+(1-P)V$. It is generally not Hermitian, but it needs no energy parameter. Its core block is $\langle c|H-V|c'\rangle=\langle c|T|c'\rangle$, which is positive. In the $s$ channel of the model these core levels lie at 2.31 and 65.0 hartree, above the bound valence levels, which are unchanged.

**Q.** To build $V_R$ you needed the core states, and to test it you knew the answer. What has a practical calculation gained?

**A.** It needs the core states but not the valence answer, and it can use a small smooth basis. Let $F$ contain such functions, with overlap matrix $S=F^\dagger F$. For a trial $E$, find the lowest $\lambda(E)$ in

$$F^\dagger[H+V_R(E)]F\,x=\lambda(E)\,S\,x,$$

and adjust $E$ until $\lambda(E)=E$. By the earlier identity, and because $P$ commutes with $H$, this condition becomes

$$G^\dagger HG\,x=E\,G^\dagger G\,x,\qquad G=(1-P)F .$$

It is the variational problem for $H$ in the core-orthogonalized basis. Every trial function $Gx$ is orthogonal to the core, so the lowest root cannot fall below the lowest valence level, provided that no combination of the basis functions is a pure core function ($Gx=0$), the spurious case met earlier.

With the functions $r^{j+1}e^{-r}$, $j=0,1,\ldots$, used for $u(r)$, the lowest energies in hartree are:

| functions | $H$ alone | with $V_R$ |
|---:|---:|---:|
| 2 | −6.19 | −0.2064 |
| 4 | −13.01 | −0.2227 |
| 6 | −19.41 | −0.2233 |

Without $V_R$ the result falls toward the 1s level. With it, six functions give an error of $6\times10^{-5}$ hartree, or 0.03% of $|E_{3s}|$, relative to the large-basis result.

**Q.** How sensitive is that calculation to the energy put into $V_R$?

**A.** For a nondegenerate root with $x^\dagger Sx=1$, the first-order change of an eigenvalue is the expectation value of the change in the operator. Since $dV_R/dE=P$,

$$\frac{d\lambda}{dE}=\langle Fx|P|Fx\rangle .$$

The slope is the core weight of the pseudo-function. With six functions, a finite difference and the core weight both give 0.051. A small error in the trial energy is therefore reduced about twentyfold, to first order. The slope itself changes with $E$: a trial energy 0.1 hartree too high leaves an error of 0.003 hartree, one 0.1 hartree too low leaves 0.013 hartree, and one 0.5 hartree too low leaves 0.36 hartree.

**Q.** Does this justify fitting a local, energy-independent pseudopotential to a band structure?

**A.** It justifies looking for a weak one: the valence energies are compatible with an effective interaction weaker than $V$. In the model the mean interaction of the smooth function goes from $-0.567$ to $-0.312$ hartree, and most of the attraction at 0.5 and 1.0 bohr is removed, while the Coulomb singularity at the nucleus remains. It does not prove that one local function will serve all states. Such a fit replaces an operator that depends on angular momentum and energy by a single function, and that approximation must be judged over the states and energies where it is used. The freedom in $\phi$ means that one valence energy does not fix a local form, and the freedom in $F_c$ means that even all the valence energies do not fix the pseudopotential operator. A fit to energies also does not restore the true wavefunction near the nuclei.

## Numbers as computed

```
Ion charge, screened charge: 1, 10 e
Screening constant: 2.0 1/bohr
E(1s) = -42.956180 hartree
E(2s) = -3.150009 hartree
E(2p) = -2.297978 hartree
E(3s) = -0.223311 hartree
E(4s) = -0.078917 hartree
E(3s) = -6.0766 eV
V_R strength on 1s: 42.7329 hartree
V_R strength on 2s: 2.9267 hartree
Smoothest phi = 3s + a1*1s + a2*2s (1s, 2s positive at r = 0.02 bohr)
a1, a2 = 0.03202, -0.28132 (3s positive at r = 6 bohr)
Mean kinetic energy, no admixture: 0.50876 hartree
Mean kinetic energy, smoothest: 0.08872 hartree
Mean kinetic energy, arbitrary: 1.43804 hartree
Nodes of true 3s (bohr): [0.186, 0.891]
Nodes of smoothest phi (bohr): []
Smoothest phi: <V> = -0.56701 hartree
Smoothest phi: <V_R> = 0.25498 hartree
Smoothest phi: <V+V_R> = -0.31203 hartree
Valence weight of normalized smoothest phi: 0.92579
Tail ratio phi/psi at 6 bohr: 0.96218
r (bohr): V, local form smoothest, local form arbitrary (hartree)
0.1: -91.8731, 19.9604, -6.3302
0.3: -21.6271, -1.6080, -5.4964
0.5: -9.3576, -0.7392, -4.7677
1.0: -2.3534, -0.1726, 1.3677
2.0: -0.5916, -0.4500, -0.8824
4.0: -0.2508, -0.2494, -0.2533
Radial kernel W(0.1,0.1) = 247.3549 hartree/bohr
Radial kernel W(0.1,1.0) = -0.9721 hartree/bohr
f = C (r-0.5)^2 exp(-2r) for r > 0.5 bohr, zero inside, normalized
(V_R f)(0.1 bohr) = -0.4451 hartree bohr^(-1/2)
<V_R> at E = E(3s) for normalized u proportional to r^3 exp(-2r):
s channel 0.82577, p channel 0.49924 hartree
Levels with V_R frozen at E0 = -1 hartree (hartree):
-1.000000, -1.000000, -0.223311, -0.078917
4s smoothest phi, residual norm with V_R(E4s): 7.8e-13 hartree
4s smoothest phi, residual norm with V_R(E3s): 0.01753 hartree
Core-block levels of T+(1-P)V (hartree): 2.3129, 65.0245
Smooth functions: lowest bare H, pseudo-equation (hartree)
2: -6.19312, -0.206385
4: -13.00701, -0.222659
6: -19.41264, -0.223250
Error of pseudo-equation, 6 functions: 6.07e-05 hartree
Slope d(lambda)/dE: 0.05132; core weight: 0.05132
```
